# Slater integrals F2 and F4 of a d shell from Hund's J: a numerical check

```python
"""Slater integrals of a d shell from Hund exchange J and the ratio F4/F2.

Result under test: J = (F2 + F4)/14, hence F2 = 14 J/(1+r), F4 = r F2.
F0, F2, F4 : Slater integrals of one common radial function (eV)
r          : F4/F2
U          : mean direct integral over all 25 orbital pairs
U - J      : mean of (direct - exchange) over pairs of different orbitals
The angular factors come from quadrature on the sphere. A free Fe atom
(unrestricted Hartree-Fock, with the minority d electrons spread evenly
over the five d orbitals) gives analytic Coulomb integrals as a check
and sizes the effects that the simple conversion leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import eval_legendre
from pyscf import gto, scf, ao2mo

bohr = const.physical_constants["Bohr radius"][0]
HARTREE_EV = const.e / (4 * np.pi * const.epsilon_0 * bohr)
OFF_DIAGONAL = ~np.eye(5, dtype=bool)

# Product quadrature on the sphere, exact for the polynomials used here
nodes, node_weights = np.polynomial.legendre.leggauss(8)
angles = 2 * np.pi * np.arange(16) / 16
cos_theta = np.repeat(nodes, 16)
phi = np.tile(angles, 8)
weights = np.repeat(node_weights, 16) * 2 * np.pi / 16
sin_theta = np.sqrt(1 - cos_theta**2)
x, y, z = sin_theta * np.cos(phi), sin_theta * np.sin(phi), cos_theta
directions = np.array([x, y, z]).T

# Order: xy, yz, z2, xz, x2-y2
cubic = np.sqrt(15 / (4 * np.pi)) * np.array(
    [x * y, y * z, (3 * z**2 - 1) / (2 * np.sqrt(3)), x * z,
     (x**2 - y**2) / 2])
complex_set = np.array(
    [(cubic[4] - 1j * cubic[0]) / np.sqrt(2),
     (cubic[3] - 1j * cubic[1]) / np.sqrt(2), cubic[2],
     (cubic[3] + 1j * cubic[1]) / np.sqrt(2),
     (cubic[4] + 1j * cubic[0]) / np.sqrt(2)])
overlap = (complex_set.conj() * weights) @ complex_set.T
assert np.allclose(overlap, np.eye(5), atol=1e-12)


def angular_tables(harmonics, k):
    """Direct and exchange angular factors that multiply F^k."""
    cosines = np.clip(directions @ directions.T, -1, 1)
    kernel = weights[:, None] * eval_legendre(k, cosines) * weights
    density = np.abs(harmonics)**2
    direct = density @ kernel @ density.T
    products = harmonics.conj()[:, None, :] * harmonics[None, :, :]
    exchange = np.einsum("abp,abp->ab", products @ kernel,
                         products.conj()).real
    return direct, exchange


def hund_exchange(direct, exchange):
    """J from its definition as a difference of two pair averages."""
    return direct.mean() - (direct - exchange)[OFF_DIAGONAL].mean()


tables = {k: angular_tables(cubic, k) for k in (0, 2, 4)}
complex_tables = {k: angular_tables(complex_set, k) for k in (0, 2, 4)}
factor = {k: hund_exchange(*tables[k]) for k in tables}
for k in (1, 3, 5, 6):
    for table in angular_tables(cubic, k):
        assert np.max(np.abs(table)) < 1e-12
for k, expected in ((0, 0.0), (2, 1 / 14), (4, 1 / 14)):
    assert abs(factor[k] - expected) < 1e-12
    assert abs(hund_exchange(*complex_tables[k]) - expected) < 1e-12
for k in (2, 4):
    assert abs(tables[k][0].mean()) < 1e-12
    assert np.allclose(tables[k][1].sum(axis=1), 2 / 7, atol=1e-12)
    assert np.allclose(np.diag(tables[k][0]), 4 / 49, atol=1e-12)

# Inversion: numerical linear system against the closed formula
J_input, ratio_input = 0.9, 0.625


def invert(J, ratio):
    system = np.array([[factor[2], factor[4]], [-ratio, 1.0]])
    return np.linalg.solve(system, [J, 0.0])


F2, F4 = invert(J_input, ratio_input)
assert abs(F2 - 14 * J_input / (1 + ratio_input)) < 1e-10
assert abs(F4 - 14 * J_input * ratio_input / (1 + ratio_input)) < 1e-10
assert abs(F2 - 7.75) < 0.005 and abs(F4 - 4.85) < 0.005

exchange_table = F2 * tables[2][1] + F4 * tables[4][1]
complex_exchange = F2 * complex_tables[2][1] + F4 * complex_tables[4][1]
mean_cubic = exchange_table[OFF_DIAGONAL].mean()
mean_complex = complex_exchange[OFF_DIAGONAL].mean()
assert abs(mean_cubic - 5 * J_input / 7) < 1e-10
assert abs(mean_complex - mean_cubic) > 0.01
F2_other, F4_other = np.array([F2, F4]) * J_input / mean_cubic


def iron_shell(d_electrons, s_electrons):
    """Slater integrals and Coulomb tables of the majority Fe 3d orbital."""
    mol = gto.M(atom="Fe 0 0 0", basis="def2-tzvp", spin=4, verbose=0)
    ao_l = np.concatenate(
        [[mol.bas_angular(i)] * (mol.bas_nctr(i)
                                 * (2 * mol.bas_angular(i) + 1))
         for i in range(mol.nbas)])
    filling = [
        {0: [1, 1, 1, 1], 1: [1] * 6, 2: [1] * 5},
        {0: [1, 1, 1, s_electrons - 1], 1: [1] * 6,
         2: [(d_electrons - 5) / 5] * 5}]

    def orbital_l(coefficients):
        return np.argmax([np.sum(coefficients[ao_l == l]**2, axis=0)
                          for l in range(ao_l.max() + 1)], axis=0)

    def occupations(mo_energy=None, mo_coeff=None):
        result = np.zeros((2, len(mo_energy[0])))
        for spin in (0, 1):
            character = orbital_l(mo_coeff[spin])
            for l, numbers in filling[spin].items():
                chosen = np.where(character == l)[0][:len(numbers)]
                result[spin, chosen] = numbers
        return result

    mf = scf.UHF(mol)
    mf.get_occ = occupations
    mf.max_cycle, mf.conv_tol = 200, 1e-10
    mf.kernel()
    assert mf.converged

    # One radial function, placed on all five cubic harmonics
    majority = mf.mo_coeff[0]
    first_d = np.where(orbital_l(majority) == 2)[0][0]
    d_index = np.where(ao_l == 2)[0].reshape(-1, 5)
    block = majority[d_index, first_d]
    radial_coeff = block[:, np.argmax(np.sum(block**2, axis=0))]
    shell = np.zeros((mol.nao, 5))
    for m in range(5):
        shell[d_index[:, m], m] = radial_coeff
    metric = mol.intor("int1e_ovlp")
    shell /= np.sqrt(shell[:, 0] @ metric @ shell[:, 0])

    integrals = ao2mo.kernel(mol, shell, compact=False)
    integrals = integrals.reshape(5, 5, 5, 5) * HARTREE_EV
    direct = np.einsum("aabb->ab", integrals)
    exchange = np.einsum("abba->ab", integrals)

    radius = np.geomspace(1e-4, 40, 6000)

    def slater(k, stretch=1.0):
        points = np.zeros((len(radius), 3))
        points[:, 2] = radius / stretch
        values = mol.eval_gto("GTOval_sph", points) @ shell[:, 2]
        R = values / np.sqrt(5 / (4 * np.pi)) / stretch**1.5
        density = (radius * R)**2
        assert abs(trapezoid(density * radius, np.log(radius)) - 1) < 1e-5
        inner = cumulative_trapezoid(density * radius**(k + 1),
                                     np.log(radius), initial=0)
        outer = density * inner / radius**k
        return 2 * HARTREE_EV * trapezoid(outer, np.log(radius))

    return {k: slater(k) for k in (0, 2, 4)}, direct, exchange, slater


atoms = {"3d7 4s1": iron_shell(7, 1), "3d6 4s2": iron_shell(6, 2)}
bare_J = {}
for name, (F, direct, exchange, slater) in atoms.items():
    # Analytic Gaussian integrals against radial times angular quadrature
    direct_model = sum(F[k] * tables[k][0] for k in F)
    exchange_model = sum(F[k] * tables[k][1] for k in F)
    assert np.max(np.abs(direct - direct_model)) < 1e-3
    assert np.max(np.abs(exchange - exchange_model)) < 1e-3
    bare_J[name] = hund_exchange(direct, exchange)
    assert abs(bare_J[name] - (F[2] + F[4]) / 14) < 1e-4
    assert abs(direct.mean() - F[0]) < 1e-3
    assert abs(F[4] / F[2] - ratio_input) < 0.03

F_atom, _, _, slater_atom = atoms["3d7 4s1"]
atom_ratio = F_atom[4] / F_atom[2]
F2_atom_ratio, F4_atom_ratio = invert(J_input, atom_ratio)
assert bare_J["3d7 4s1"] > J_input
F2_extreme = (J_input - factor[4] * F_atom[4]) / factor[2]
stretch = 1.05
J_stretched = J_input * ((slater_atom(2, stretch) + slater_atom(4, stretch))
                         / (F_atom[2] + F_atom[4]))
assert abs(J_stretched - J_input / stretch) < 1e-4

print(f"Input J = {J_input:.3f} eV")
print(f"Input F4/F2 = {ratio_input:.3f} (no unit)")
print(f"Angular factor of F2 in J = {factor[2]:.6f} (no unit)")
print(f"Angular factor of F4 in J = {factor[4]:.6f} (no unit)")
print(f"Sum F2 + F4 = {F2 + F4:.3f} eV")
print(f"F2 = {F2:.4f} eV = {F2 * const.e * 1e18:.4f} x 1e-18 J")
print(f"F4 = {F4:.4f} eV = {F4 * const.e * 1e18:.4f} x 1e-18 J")
print(f"J from rounded F2, F4 = {(round(F2, 2) + round(F4, 2)) / 14:.4f} eV")
print(f"Ratio of rounded F4, F2 = {round(F4, 2) / round(F2, 2):.4f} (no unit)")
print("Exchange integrals between cubic orbitals:")
labels = ["xy", "yz", "z2", "xz", "x2-y2"]
for a, b in ((0, 1), (2, 4), (0, 4), (1, 4), (0, 2), (1, 2)):
    print(f"  J({labels[a]}, {labels[b]}) = {exchange_table[a, b]:.4f} eV")
print(f"Mean off-diagonal exchange, cubic = {mean_cubic:.4f} eV")
print(f"Mean off-diagonal exchange, complex = {mean_complex:.4f} eV")
print("If 0.9 eV were the cubic mean instead:")
print(f"  F2 = {F2_other:.3f} eV, F4 = {F4_other:.3f} eV")
print("Sensitivity to the ratio at fixed J:")
for trial in (0.60, 0.65):
    a, b = invert(J_input, trial)
    print(f"  F4/F2 = {trial:.2f}: F2 = {a:.3f} eV, F4 = {b:.3f} eV")
for name, (F, _, _, _) in atoms.items():
    print(f"Free Fe atom {name}, UHF/def2-TZVP, majority 3d:")
    print(f"  F0 = {F[0]:.3f} eV, F2 = {F[2]:.3f} eV, F4 = {F[4]:.3f} eV")
    print(f"  J = {bare_J[name]:.4f} eV, F4/F2 = {F[4] / F[2]:.4f} (no unit)")
print("With J = 0.9 eV and the 3d7 4s1 atomic ratio:")
print(f"  F2 = {F2_atom_ratio:.3f} eV, F4 = {F4_atom_ratio:.3f} eV")
print("Extreme unequal screening (F4 bare, F2 alone reduced):")
print(f"  F2 = {F2_extreme:.3f} eV, F4 = {F_atom[4]:.3f} eV")
print(f"  F4/F2 = {F_atom[4] / F2_extreme:.3f} (no unit)")
print(f"Orbital stretch chosen = {100 * (stretch - 1):.1f} %")
print(f"J after this stretch, fixed screening factor = {J_stretched:.4f} eV")
print("OK")
```

It prints:

```
Input J = 0.900 eV
Input F4/F2 = 0.625 (no unit)
Angular factor of F2 in J = 0.071429 (no unit)
Angular factor of F4 in J = 0.071429 (no unit)
Sum F2 + F4 = 12.600 eV
F2 = 7.7538 eV = 1.2423 x 1e-18 J
F4 = 4.8462 eV = 0.7764 x 1e-18 J
J from rounded F2, F4 = 0.9000 eV
Ratio of rounded F4, F2 = 0.6258 (no unit)
Exchange integrals between cubic orbitals:
  J(xy, yz) = 0.6945 eV
  J(z2, x2-y2) = 0.7978 eV
  J(xy, x2-y2) = 0.3846 eV
  J(yz, x2-y2) = 0.6945 eV
  J(xy, z2) = 0.7978 eV
  J(yz, z2) = 0.4879 eV
Mean off-diagonal exchange, cubic = 0.6429 eV
Mean off-diagonal exchange, complex = 0.7508 eV
If 0.9 eV were the cubic mean instead:
  F2 = 10.855 eV, F4 = 6.785 eV
Sensitivity to the ratio at fixed J:
  F4/F2 = 0.60: F2 = 7.875 eV, F4 = 4.725 eV
  F4/F2 = 0.65: F2 = 7.636 eV, F4 = 4.964 eV
Free Fe atom 3d7 4s1, UHF/def2-TZVP, majority 3d:
  F0 = 23.700 eV, F2 = 10.903 eV, F4 = 6.772 eV
  J = 1.2625 eV, F4/F2 = 0.6211 (no unit)
Free Fe atom 3d6 4s2, UHF/def2-TZVP, majority 3d:
  F0 = 24.629 eV, F2 = 11.463 eV, F4 = 7.146 eV
  J = 1.3292 eV, F4/F2 = 0.6234 (no unit)
With J = 0.9 eV and the 3d7 4s1 atomic ratio:
  F2 = 7.772 eV, F4 = 4.828 eV
Extreme unequal screening (F4 bare, F2 alone reduced):
  F2 = 5.828 eV, F4 = 6.772 eV
  F4/F2 = 1.162 (no unit)
Orbital stretch chosen = 5.0 %
J after this stretch, fixed screening factor = 0.8571 eV
OK
```
